Splitting the axial Luttinger Hamiltonian of a quantum well into two blocks, part 2

A hole in a quantum well has in-plane wave vector (kx, ky) = k(cos φ, sin φ); z is the growth direction [001]. The problem is to split its four coupled equations into two independent pairs. Hole energies are positive away from the valence band edge, and K = ħ²/(2m0) = 38.10 meV nm². The Luttinger Hamiltonian H of Entry 2, with parameters γ1, γ2, γ3, assumes inversion symmetry. The states are ordered Jz = 3/2, 1/2, −1/2, −3/2; the outer two are heavy, the middle two light.

Above the diagonal, H₁₂ = −S, H₃₄ = +S and H₁₃ = H₂₄ = R, with

S = 2√3 Kγ3 k e^(−iφ) kz,
R = −√3 Kk²[γ2 cos 2φ − iγ3 sin 2φ],
γ2 cos 2φ − iγ3 sin 2φ = ((γ2+γ3)/2)e^(−2iφ) + ((γ2−γ3)/2)e^(2iφ).

The axial approximation keeps only the first term (Entry 4):

R = −ρ e^(−2iφ), ρ = √3 K γ̄ k², γ̄ = (γ2+γ3)/2.

At φ = 0 the half turn M = exp(−iπJy) commutes with the axial H. Its eigenvectors (Entry 6)

h± = (|3/2⟩ ∓ i|−3/2⟩)/√2, l± = (±i|1/2⟩ − |−1/2⟩)/√2

form the columns of W, and U(φ) = e^(−iφJz) W splits the axial H into blocks H± (Entry 8). At φ = 0 (Entry 7),

Jy in block ± : ± [ 0, √3/2 ]
        [ √3/2, 1 ].

For other φ this axis turns with the wave vector.

In the well, with potential V(z), heavy envelope f and light envelope g, block ± reads

(P+Q)f + (ρ ∓ kτ)g = E f,
(ρ ± kτ)f + (P−Q)g = E g,

P+Q = Kk²(γ1+γ2) − K d/dz (γ1−2γ2) d/dz + V,
P−Q = Kk²(γ1−γ2) − K d/dz (γ1+2γ2) d/dz + V,
τ = √3 K(γ3 d/dz + d/dz γ3).

At φ = 0, S is s = −ikτ.

Example: well width 8 nm, barriers 150 meV, hard walls 32 nm apart; γ1, γ2, γ3 = 7.0, 2.1, 2.9 in the well and 6.0, 1.7, 2.5 in the barrier. At k = 0.3 nm⁻¹ the lowest level, 20.16 meV, appears twice.

### Entry 11. Why the levels pair, and when they stop

Let Π replace z by −z. If V and all γ's are even in z, then P, Q and ρ are unchanged by Π, while τ contains one derivative and changes sign. Hence

Π H₊ Π = H₋.

If (f(z), g(z)) solves the plus block with energy E, then (f(−z), g(−z)) solves the minus block with the same E. This is the equivalence of the blocks, and it explains the doubled level at 20.16 meV. By Entry 7 the two partners have opposite mean angular momentum along the in-plane axis perpendicular to k. The matrices of Jy in the two blocks differ by a sign, and the overlap of f with g is not affected by reflecting both.

Mirror symmetry of the well thus enters at this point and not in the construction of U. In a field the hole has the additional potential Fz, and the same argument gives

Π H₊(F) Π = H₋(−F), so E₊(F) = E₋(−F).

The two spectra at the same F need not agree. For F = 2 meV/nm, that is 0.02 MV/cm, and k = 0.3 nm⁻¹, the three lowest levels are

plus block: 20.28, 34.57, 72.57 meV
minus block: 19.40, 36.36, 70.82 meV.

The splittings are 0.88, 1.79 and 1.75 meV. The second pair has the opposite order from the other two.

For small k the splitting can be found by perturbation theory. The unperturbed states are the real heavy and light states h and lₙ of the well in the field at k = 0, with energies E_h and Eₙ. Define

rₙ = √3 K⟨h|γ̄|lₙ⟩, tₙ = ⟨h|τ|lₙ⟩.

The coupling of h to lₙ in block ± is k²rₙ ∓ ktₙ. Its square is k²tₙ² ∓ 2k³rₙtₙ + k⁴rₙ². The diagonal terms in k² are the same in both blocks. At order k³ nothing else contributes: three factors of kτ lead from a heavy state to a light one and cannot return to h. The leading difference is

E₊ − E₋ = −4k³ Σₙ rₙtₙ/(E_h − Eₙ).

In a symmetric well every term vanishes, because rₙ requires h and lₙ of equal parity and tₙ requires opposite parity. In the field the states have no parity and the sum can be non-zero. The formula assumes that h is not degenerate with a light level.

Test of the power: comparing the computed splitting of the lowest level at k = 0.01 and 0.02 nm⁻¹ in the same field gives an exponent of 3.006. The law holds only for small k. In this field the sum gives E₊ − E₋ ≈ 61 meV nm³ · k³, which is about 12 per cent too small at k = 0.1 nm⁻¹ and gives 1.65 meV at k = 0.3 nm⁻¹, where the actual splitting is 0.88 meV.

### Entry 12. What one block says about the subbands

In the symmetric well one block suffices. Its three lowest levels are, in meV:

k = 0: 11.03, 30.40, 43.55
k = 0.1 nm⁻¹: 13.21, 28.94, 48.21
k = 0.2 nm⁻¹: 17.51, 29.65, 58.40
k = 0.3 nm⁻¹: 20.16, 35.68, 71.80
k = 0.4 nm⁻¹: 23.03, 42.25, 82.27.

The second level first falls as k grows. The block gives the reason. To order k², the energy of the lowest heavy level is

E = E_h + k²[ K⟨γ1+γ2⟩ + Σₙ tₙ²/(E_h − Eₙ) ].

The element ρ contributes only from order k⁴ here. Dividing the bracket by K gives the inverse in-plane mass m0/m at the band edge:

heavy level 1: 9.081 − 2.935 = 6.146.

The direct term 9.081 is close to the well value 7.0 + 2.1 = 9.1, because little of the state lies in the barrier. Every light level lies above the lowest heavy one, so each term of the sum is negative, or zero where parity forbids the coupling, and the mass becomes heavier.

For the lowest light level the direct term is ⟨γ1−γ2⟩, and the sum runs over heavy levels:

light level 1: 4.860 − 11.199 = −6.339.

The state is even, and τ changes parity, so it couples to odd heavy states. The nearest is the second heavy level, 43.55 − 30.40 = 13.15 meV above, which alone supplies −10.803. Repulsion from this close level bends the light subband downward. Test: the curvatures taken directly from the computed dispersion give 6.146 and −6.339, the same values.

These masses describe only the edge. At k = 0.3 nm⁻¹, Kk² is 3.429 meV, and the quadratic law for the heavy level gives 11.03 + 3.429·6.146 = 32.1 meV, far above the computed 20.16 meV. One missing ingredient is ρ, which is 14.85 meV in the well material and couples heavy and light states of equal parity.

An estimate with two states shows its size. The heavy edge energy with its direct term is 42.17 meV, and the light one is 30.40 + 3.429·4.860 = 47.07 meV. If the two envelopes are taken as equal and ρ as its well value, the lower level is

44.62 − √(2.45² + 14.85²) = 29.6 meV.

The remaining distance to 20.16 meV comes mainly from the coupling through τ, which this estimate omits and which also brings in higher states. In the full block solution the lowest level has a light-hole weight of 0.43 at this k. Calling it a heavy-hole level then refers to its origin at k = 0.

### Entry 13. Beyond the axial approximation

The warped Hamiltonian keeps both terms of Entry 4. Write

γ2 cos 2φ − iγ3 sin 2φ = C e^(−iθ), tan θ = (γ3/γ2) tan 2φ,

where C is positive and θ is taken in the quadrant fixed by the signs of γ2 cos 2φ and γ3 sin 2φ. Then R = −√3 Kk²C e^(−iθ), and S still has the phase e^(−iφ). Give the four basis states the phases e^(−iα₁) to e^(−iα₄). All phases disappear from H if

α₁ − α₂ = α₃ − α₄ = φ, α₁ − α₃ = α₂ − α₄ = θ.

These conditions are consistent, since both routes give α₁ − α₄ = φ + θ. A solution is

α = (θ+φ)/2, (θ−φ)/2, −(θ−φ)/2, −(θ+φ)/2.

The matrix W then splits H as before, with √3 Kk²C in place of ρ. The axial limit is θ = 2φ, where the α's become φ times 3/2, 1/2, −1/2, −3/2, as in Entry 8.

So the existence of two blocks does not depend on the axial approximation when γ3/γ2 is the same in all layers. The approximation contributes two other things: blocks independent of φ, and an angle 2φ common to all materials. Without it, layers with different γ3/γ2 require different angles at general φ. In the example at φ = 20° they are 49.21° in the well and 50.98° in the barrier.

If the well angle is used throughout, the barrier retains the element H₁₃ = H₂₄ = −|R|e^(−iχ), with χ = 50.98° − 49.21° = 1.77°. The coupling between blocks follows from the vectors of Entry 6:

⟨h₊|H|l₋⟩ = (H₁₃* − H₁₃)/2 = −i|R| sin χ.

The contributions of s cancel. At k = 0.3 nm⁻¹ the magnitude is 0.38 meV, present in the barrier only.

The pairing of levels in a symmetric well survives this coupling. Time reversal followed by inversion leaves the in-plane wave vector unchanged and commutes with H. It is antiunitary and its square is −1 for spin 3/2, so it sends each state to an orthogonal one of equal energy.

### Entry 14. Other terms that keep or mix the blocks

Biaxial strain in the plane of the well has two effects. It shifts all four states by a common energy, which can be included in V(z), and it adds an energy ε(z)(Jz² − 5/4), which is +ε for heavy and −ε for light states. The second term enters in the same place as Q, so the rotation still works.

A Zeeman term proportional to Jz does mix the blocks, since

⟨h₊|Jz|h₋⟩ = (1/2)(3/2 + 3/2) = 3/2.

The reason is that M reverses Jz. This term therefore couples H₊ and H₋. In a symmetric well a different division into two blocks survives it, because the mirror z → −z leaves Jz unchanged. An electric field along z removes that division too. A real magnetic field along z also acts on the in-plane motion, so that k is no longer a good quantum number; that effect is not treated here.

### Entry 15. The example beside a real well

The width, barrier and parameters are rough values typical of a GaAs well between AlGaAs barriers with about 30 per cent aluminium.

For a nearly empty well, the assumption that matters most among those sized here is axial symmetry. With warping restored at k = 0.3 nm⁻¹, the lowest level is 21.94 meV along [100] and 18.33 meV along [110], against the axial 20.16 meV. Relative to the axial in-plane energy, 20.16 − 11.03 = 9.13 meV, the shifts are about +19 and −20 per cent. The axial blocks suit quantities averaged over direction better than the energy in one direction.

The split-off band, taken 340 meV away, lowers the light level at k = 0 by 1.02 meV. It leaves the heavy level there unchanged, because motion along z conserves Jz and the split-off band has no state with Jz = ±3/2. At k = 0.3 nm⁻¹ along [100] it lowers the first level by 0.28 meV. The conduction band is not treated explicitly; the ratio of the light-hole confinement energy to a gap of about 1420 meV is 0.021.

In the field, the hard walls replace states that could in reality leak out. For the light hole at k = 0 the height to be crossed at the lower edge of the well is about 150 − 30.40 − 2·4 = 111.6 meV. With D = K(γ1+2γ2) in the barrier, the semiclassical exponent is

2∫√((111.6 − Fx)/D) dx = (4/3)(111.6)^(3/2)/(F√D) = 41.5.

The tunnelling factor e^(−41.5) is negligible, but it assumes a barrier that extends to the turning point, 111.6/2 ≈ 56 nm from the well. For a barrier 12 nm thick the same integral gives an exponent of only 12.6. Thermal escape is a separate channel: at 300 K the Boltzmann factor for 111.6 meV is about 0.013.

At 300 K the thermal energy is 25.85 meV, larger than the 19.37 meV between the first heavy and light levels. Several subbands are then occupied, and a single band-edge mass is a poor description. At low temperature, filling the lowest twofold subband up to k = 0.3 nm⁻¹ takes a sheet density k²/(2π) = 1.4·10¹² cm⁻². The electrostatic potential of such a charge is not included, and it is not small. With a dielectric constant of about 12.9 the full field of the sheet is about 20 meV/nm, ten times the applied field, and even with symmetric doping it bends the band edge across the well by about 20 meV. The levels given here therefore describe a nearly empty well. Also left out are strain in the example and the lack of inversion symmetry of the GaAs crystal. The last can split the levels even in a symmetric well, because it invalidates the inversion used in Entries 2 and 13. The size of this effect is not estimated here, so the splittings in Entry 11 are those of the model and not predictions for a real GaAs well.

Table of computed values

```
hbar^2/(2 m0) = 38.100 meV nm^2
well width = 8.0 nm, barrier = 150 meV, box = 32 nm
well    g1, g2, g3 = 7.0 2.1 2.9 (rough)
barrier g1, g2, g3 = 6.0 1.7 2.5 (rough)
axial (g2+g3)/2: well 2.50, barrier 2.10
k = 0 heavy levels 1, 2 = 11.03, 43.55 meV
k = 0 light level 1 = 30.40 meV
matching condition: heavy 1 11.03, light 1 30.40 meV
three lowest levels of one block (symmetric well), meV:
  k = 0.0 1/nm:    11.03    30.40    43.55
  k = 0.1 1/nm:    13.21    28.94    48.21
  k = 0.2 1/nm:    17.51    29.65    58.40
  k = 0.3 1/nm:    20.16    35.68    71.80
  k = 0.4 1/nm:    23.03    42.25    82.27
largest change of these at k = 0.3, degree 10 to 14 = 1.7e-07 meV
example wave number k = 0.3 1/nm, angle = 20 deg
rho in well material at this k = 14.85 meV
light-hole weight of levels 1, 2, 3 = 0.430 0.318 0.452
level 1 at this k: block 20.16, edge + direct k^2 term 42.17 meV
heavy 1 m0/m: direct 9.081, coupling -2.935, sum 6.146
light 1 m0/m: direct 4.860, coupling -11.199, sum -6.339
light 1 coupling term from heavy 2 alone = -10.803
m0/m from computed dispersion: heavy 1 6.146, light 1 -6.339
field = 0.02 MV/cm
levels in field, plus block  = 20.279 34.571 72.570 meV
levels in field, minus block = 19.403 36.361 70.817 meV
block splittings = 0.876 1.789 1.752 meV
power of k in small-k splitting of level 1 = 3.006
warped angle theta: well 49.21, barrier 50.98 deg
axial angle 2 phi = 40.00 deg
warped inter-block coupling left in barrier = 0.380 meV
warping, level 1 at example k: [100] 21.94, [110] 18.33 meV
split-off energy = 340 meV (rough), gap = 1420 meV (rough)
split-off shift at k = 0: heavy 1 -0.00, light 1 -1.02 meV
split-off shift of level 1 at example k along [100] = -0.28 meV
thermal energy at 300 K = 25.85 meV
light 1 minus heavy 1 at k = 0 = 19.37 meV
light 1 energy / gap = 0.021
light-hole escape exponent in field (WKB) = 41.5
sheet density filling a twofold level to example k = 1.43e+12 cm^-2
```
